# Fermi-Dirac smearing and the Jahn-Teller distortion of a singly occupied doublet

## Question

I am preparing supercell calculations for neutral vanadium on a silicon site in SiC. It has one 3d electron in an orbital doublet, so I expect a Jahn-Teller distortion. My default setting is Fermi-Dirac smearing with $kT=50$ meV, and I have been told that this can remove the distortion altogether. The rule I was given is that it disappears once $kT$ exceeds the zero-temperature stabilization energy $E_{JT}$.

I tried to derive this from two levels $\mp FQ$ and an elastic energy $KQ^2/2$. With one electron and Boltzmann weights $e^{\pm FQ/kT}$, I find that the distortion survives up to $kT=2E_{JT}$. Where does my factor of two come from? Is the disappearance complete, or does a small distortion remain? And can I trust the rule for a real supercell?

## Answer

Your Boltzmann calculation is correct for a different ensemble. It holds exactly one electron in every configuration, whereas Fermi-Dirac smearing fixes only the average number. That difference accounts for the factor of two. For your two-level model the rule is right, and the distortion vanishes completely. In a real supercell the rule needs conditions, one of which can move the threshold by a large factor.

### The model and its zero-temperature limit

Let $Q$ be the symmetry-breaking displacement, with $Q=0$ the undistorted geometry. The doublet belongs to one spin channel, and the other channel is too high in energy to be occupied. Measured from the unsplit doublet, the levels are

$$\varepsilon_-=-FQ,\qquad \varepsilon_+=+FQ,$$

with $F>0$. The rest of the crystal contributes $KQ^2/2$. I assume for now that $F$ and $K$ are constants and that the levels do not depend on their own occupations. Reversing $Q$ merely exchanges the levels, so it is enough to take $Q\ge0$.

At zero temperature the electron occupies the lower level:

$$E(Q)=-FQ+\tfrac12KQ^2 .$$

Setting $E'(Q)=-F+KQ$ to zero gives $Q_0=F/K$, and inserting this gives

$$E(Q_0)=-\frac{F^2}{K}+\frac{F^2}{2K}=-\frac{F^2}{2K}.$$

Since $E(0)=0$, the stabilization energy is

$$E_{JT}=\frac{F^2}{2K},\qquad\text{and}\qquad FQ_0=2E_{JT}.$$

The second relation says that the full level splitting at the minimum, $2FQ_0$, is $4E_{JT}$.

### Occupations and free energy

Fermi-Dirac smearing assigns

$$f(\varepsilon)=\frac{1}{1+e^{(\varepsilon-\mu)/kT}},$$

where $\mu$ is fixed by $f(\varepsilon_-)+f(\varepsilon_+)=1$. For $\mu=0$ the identity

$$\frac1{1+e^{-x}}+\frac1{1+e^{x}}=1,\qquad x=\frac{FQ}{kT},$$

satisfies this condition. The total occupation increases strictly with $\mu$, so there is no other solution. The occupation difference is

$$m=f(\varepsilon_-)-f(\varepsilon_+)=\frac{e^x-1}{e^x+1}=\tanh\frac{FQ}{2kT}.$$

The 2 in the denominator is absent from your Boltzmann result.

The quantity to minimize is the smeared free energy, which includes the entropy term:

$$A=\tfrac12KQ^2+\sum_i\Big\{f_i\varepsilon_i+kT\big[f_i\ln f_i+(1-f_i)\ln(1-f_i)\big]\Big\}.$$

To simplify it, use $\ln[f_i/(1-f_i)]=-\varepsilon_i/kT$, which follows from the definition of $f$ with $\mu=0$. Then

$$f_i\ln f_i+(1-f_i)\ln(1-f_i)=f_i\ln\frac{f_i}{1-f_i}+\ln(1-f_i)=-\frac{f_i\varepsilon_i}{kT}+\ln(1-f_i).$$

The band energy cancels, and each level contributes $kT\ln(1-f_i)=-kT\ln(1+e^{-\varepsilon_i/kT})$. The product of the two arguments is

$$(1+e^x)(1+e^{-x})=2+2\cosh x=4\cosh^2\frac x2,$$

so that

$$A(Q)=\tfrac12KQ^2-2kT\ln\left(2\cosh\frac{FQ}{2kT}\right).$$

### Why the distortion vanishes at $kT=E_{JT}$

Differentiation gives

$$A'(Q)=KQ-F\tanh\frac{FQ}{2kT}=KQ-Fm.$$

This is also the elastic force term plus $\sum_i f_i\,d\varepsilon_i/dQ$, so forces computed with the smeared occupations lead to the minimum of $A$.

Define $q=Q/Q_0$ and $t=kT/E_{JT}$. Dividing $A'=0$ by $KQ_0=F$, and using $FQ_0=2E_{JT}$ in the argument, gives

$$q=\tanh\frac{q}{t}.$$

For $q>0$ we have $\tanh(q/t)<q/t$. If $t\ge1$, then $q/t\le q$, and the right side is smaller than the left. No distorted solution exists, at any amplitude. Moreover $A'>0$ for all $Q>0$, so $Q=0$ is the global minimum.

If $t<1$, consider $g(q)=\tanh(q/t)-q$. It starts at zero with positive slope $1/t-1$, is concave for $q>0$, and is negative at $q=1$. It therefore has one positive root. Since $A'=-Fg$, the free energy falls up to that root and rises beyond it, which makes the root a minimum.

The curvature at the origin shows the same competition:

$$A''(0)=K-\frac{F^2}{2kT}=K\left(1-\frac{E_{JT}}{kT}\right).$$

Smearing weakens the electronic response to a small splitting. When $kT$ reaches $E_{JT}$, that response can no longer overcome the lattice stiffness.

### The origin of your factor of two

With exactly one electron, the partition function is $e^x+e^{-x}$, so the occupation difference is $\tanh(FQ/kT)$. Its slope at $Q=0$ is $F/kT$. The threshold condition becomes $K=F^2/kT$, or $kT=2E_{JT}$.

Fermi-Dirac occupations treat the two levels as independent. At $Q=0$ each is filled with probability one half, which gives four equally weighted configurations: both empty, both filled, and two with one electron. The first two exert no net force along $Q$. Only half the weight lies in configurations that respond to the splitting, so the threshold is halved.

The spin restriction matters too. Suppose two equivalent spin channels shared the electron. Each of the four levels would have $f=1/4$ at $Q=0$. By symmetry $\mu$ does not change to first order in $Q$, and $df/d\varepsilon=-f(1-f)/kT=-3/(16kT)$. Each channel then has an occupation difference $2FQ\cdot3/(16kT)$, and the two together pull with a force

$$2F\cdot\frac{3FQ}{8kT}=\frac{3F^2Q}{4kT}.$$

Equating this to $KQ$ gives $kT=3F^2/(4K)=1.5E_{JT}$.

The word "smearing" also needs a definition. With Gaussian occupations $f=\frac12\operatorname{erfc}(\varepsilon/\sigma)$, the difference is $m=\operatorname{erf}(FQ/\sigma)$, with initial slope $2F/(\sqrt\pi\,\sigma)$. The force balance $KQ=Fm$ then loses its distorted solution at $\sigma=4E_{JT}/\sqrt\pi\approx2.26E_{JT}$. A width must not be carried from one scheme to the other without this conversion.

### More than one coordinate

A doublet in cubic or trigonal symmetry can couple to a two-component mode $(Q_x,Q_y)$ through

$$H=F\begin{pmatrix}Q_x&Q_y\\Q_y&-Q_x\end{pmatrix}.$$

This matrix has zero trace and determinant $-F^2(Q_x^2+Q_y^2)$, so its eigenvalues are $\pm F\sqrt{Q_x^2+Q_y^2}$. The derivation applies with $Q$ read as the radius. The minimum is now a circular trough, and the whole trough contracts to the origin at $kT=E_{JT}$.

A supercell relaxes many modes together. Let several coordinates $Q_i$ contribute to the same splitting, with levels $\mp s$ and $s=\sum_iF_iQ_i$. Force balance for each is $K_iQ_i=F_im$. Multiplying by $F_i/K_i$ and summing gives

$$s=m\sum_i\frac{F_i^2}{K_i}=2E_{\rm tot}\,m,\qquad E_{\rm tot}=\sum_i\frac{F_i^2}{2K_i}.$$

Since $m=\tanh(s/2kT)$, we obtain $m=\tanh(E_{\rm tot}m/kT)$. The threshold is the total relaxation energy, not that of the strongest mode. For two modes with separate energies of 20 and 5 meV, the numerical threshold is 25 meV.

### Numbers for a vanadium-like case

Take $F=4$ eV/nm and $K=400$ eV/nm². These are round model parameters, meant as a rough guess at the regime of a weakly coupled 3d doublet in SiC. They are not computed or measured for vanadium. They give

$$Q_0=\frac{4}{400}\ \text{nm}=0.010\ \text{nm},\qquad E_{JT}=\frac{4^2}{2\cdot400}\ \text{eV}=20\ \text{meV}.$$

Expressed as an electronic temperature, the threshold is 232 K. Direct minimization of the free energy, with $F$ and $K$ held fixed, gives:

| $kT$ (meV) | $Q/Q_0$ | $A(0)-A(Q)$ (meV) |
|---:|---:|---:|
| 5 | 0.999 | 13.07 |
| 10 | 0.958 | 6.53 |
| 15 | 0.776 | 1.77 |
| 19 | 0.379 | 0.07 |
| 25 | 0 | 0 |
| 50 | 0 | 0 |

Your 50 meV setting would erase this distortion. Just below the threshold the amplitude follows a square-root law. Put $y=q/t$, so that $ty=\tanh y\approx y-y^3/3$. Then $y^2\approx3(1-t)$ and

$$q\approx t\sqrt{3(1-t)}.$$

At $t=0.99$ this gives 0.1715, against 0.1725 from minimization.

The energy column needs care. At 5 meV the geometry is almost fully distorted, yet the gain is 13 meV instead of 20. From the closed form of $A$, with $KQ_0^2/2=E_{JT}$,

$$A(0)-A(Q)=E_{JT}\left[2t\ln\cosh\frac qt-q^2\right].$$

For small $t$, $q\to1$ and $\ln\cosh(1/t)\to1/t-\ln2$, so the gain tends to $E_{JT}-2kT\ln2$. Here that is $20-6.93=13.07$ meV. The missing energy is the entropy term of two half-filled levels, which favours the undistorted geometry. A good geometry therefore does not guarantee a good stabilization energy.

### Extrapolating the energy does not repair it

A common estimate of the zero-smearing energy is the average of the internal energy $U_{\rm int}$ and $A$. It assumes that they deviate from the zero-temperature energy by equal and opposite amounts, as they do when the leading correction to $A$ is quadratic in $T$. A degenerate level violates this. At $Q=0$, $U_{\rm int}=0$ and $A=-2kT\ln2$, so the average is $-kT\ln2$.

At $kT=50$ meV the free energy is $-69.3$ meV and the extrapolated value $-34.7$ meV. The zero-temperature energy is 0 at this geometry and $-20$ meV at the relaxed one. The extrapolation matches neither, and being applied after relaxation, it cannot restore the lost displacement.

### What changes in a real supercell

**Occupation-dependent levels.** This is the assumption most likely to fail badly. Suppose the functional adds a Hubbard-type energy $(U/2)\sum_if_i(1-f_i)$. With $f_\mp=(1\pm m)/2$, this equals $(U/4)(1-m^2)$. For given $m$, the lattice relaxes to $Q=Fm/K$, which lowers the energy by $E_{JT}m^2$. Hence

$$A(m)=-E_{JT}m^2+\frac U4(1-m^2)-TS(m).$$

Both levels have the same entropy, and the derivative of $-TS$ is $2kT\,\mathrm{artanh}\,m$. Setting $dA/dm=0$ gives

$$m=\tanh\left[\frac{(E_{JT}+U/4)\,m}{kT}\right].$$

For $E_{JT}+U/4>0$, the threshold is $E_{JT}+U/4$. This is the zero-temperature energy gained over the undistorted state with both levels half filled. It differs from $E_{JT}$, which compares integer occupations at both geometries. With $U=1$ eV the threshold rises from 20 to 270 meV, and smearing of 50 meV no longer removes the distortion. With $U=-0.02$ eV, a convex dependence on occupation, it falls to 15 meV. If $E_{JT}+U/4\le0$, the only solution is $m=0$, and even the weakest smearing removes the distortion. The 270 meV is a two-level estimate: smearing that large would also begin to populate levels 1 eV away.

**Strain or an unsuitable cell shape.** If the doublet is already split by $2d$ at $Q=0$, replace $FQ$ by $FQ+d$ in the occupations:

$$q=\tanh\frac{q+h}{t},\qquad h=\frac{d}{2E_{JT}}.$$

In this one-coordinate model the sharp threshold is lost. Well above $kT=E_{JT}$, linearization gives $q\approx h/(t-1)$. A splitting of 1 meV means $d=0.5$ meV and $h=0.0125$, which leaves $q=0.0083$ at 50 meV. At $kT=E_{JT}$, however, $q=0.33$. In a strained cell, a residual distortion at or above $kT=E_{JT}$ is therefore not evidence against the rule.

**Quadratic coupling.** Let the splitting along the favoured direction grow as $FQ(1+\gamma q)$. Expanding $A$ for small $q$ and $\gamma$ near $t=1$ gives

$$\frac{A(Q)-A(0)}{E_{JT}}\approx(t-1)q^2-2\gamma q^3+\frac{q^4}{6}.$$

The cubic term makes the change abrupt. Dividing by $q^2$ leaves a quadratic whose minimum touches zero when $t-1=6\gamma^2$, at $q=6\gamma$. For $\gamma=0.05$ the threshold is 20.3 meV, with a jump of roughly $0.3Q_0$. The zero-temperature gain itself rises to 22.2 meV, so smearing above the actual gain still removes the distortion in this case. This is not general. A stiffening elastic term $0.2E_{JT}q^4$ leaves the curvature at $Q=0$, and hence the 20 meV threshold, unchanged, but lowers the actual gain to 17.6 meV.

**Other levels and splittings.** The remaining corrections are small for these parameters. Five other d levels placed 1 eV higher hold a total of $10^{-8}$ electrons at 50 meV. A spin-orbit splitting of 2 meV leaves the threshold at 20.0 meV, although it lowers the zero-temperature gain to 19.0 meV. A defect-band width of 10 meV, common to both orbitals, lowers the threshold to 19.8 meV. This correction grows quickly with the width: for the same cosine band, 50 meV gives about 15 meV, and 100 meV removes the distortion even without smearing. These inputs are rough assumptions too.

**Nuclear motion.** For a mode carried by carbon, with mass 12 u, the vibrational quantum is 37 meV, nearly twice $E_{JT}$. The zero-point rms displacement of one component, in the undistorted harmonic well, is 0.0068 nm, comparable with $Q_0=0.010$ nm. For such parameters a static distortion describes the computed energy surface. It should not be read as the structure an experiment would find, even at low temperature. Likewise, 232 K is not a predicted transition temperature of the crystal, because the smearing here is a numerical device.

### What to do in your calculation

Start from a displaced geometry with symmetry constraints switched off, since with equal smeared occupations $Q=0$ is a stationary point even when it is unstable. Then use fixed integer occupations, or reduce $kT$ until a distortion appears and its amplitude stops changing, restarting from a displaced geometry each time. An undistorted geometry that stays the same between two values of $kT$ is not a sign of convergence: in the linear model above, $Q=0$ at both 50 and 25 meV. If no distortion appears, check with integer occupations before concluding that there is none. In the linear model, $kT=E_{JT}/4$ already gives the displacement to within 0.1%, while $kT=E_{JT}/2$ leaves it 4% short.

For the energy, compare both geometries with the same integer occupations. If you must use weak smearing, the levels do not depend on occupation and the doublet is degenerate at $Q=0$, add $2kT\ln2$ to the free-energy gain. If the doublet is already split, this overestimates the gain: with a 2 meV spin-orbit splitting and $kT=5$ meV it gives 20.0 meV instead of 19.0. In a self-consistent calculation the levels generally depend on their occupations, with or without a Hubbard correction or exact exchange. Determine the threshold by varying $kT$, because $E_{JT}$ alone then does not fix it. The numerical output below lists most of the values used here.

## Computed results

```
coupling F = 4.0 eV/nm, stiffness K = 400 eV/nm^2
zero-temperature distortion Q0 = 0.0100 nm
zero-temperature stabilization E_JT = 20.00 meV
threshold smearing from curvature = 20.000 meV
same threshold as kT/k = 232 K
smearing (meV) | Q/Q0 | free-energy gain (meV)
     5 | 0.9993 | 13.0719
    10 | 0.9575 | 6.5305
    15 | 0.7755 | 1.7694
    18 | 0.5254 | 0.2937
    19 | 0.3795 | 0.0742
    25 | 0.0000 | 0.0000
    50 | 0.0000 | 0.0000
at kT = 0.99 E_JT: Q/Q0 = 0.1725, square-root law 0.1715
two modes: F = [4. 3.] eV/nm, K = [400. 900.] eV/nm^2
  separate E_JT = [20.  5.] meV, threshold 25.00 meV
threshold, canonical single electron = 40.00 meV
threshold, two equivalent spin channels = 30.00 meV
Q = 0, kT = 50 meV: free energy -69.31 meV, extrapolated -34.66 meV
Neglected effects, rough inputs:
remote levels at 1.0 eV: population 1.0e-08 at kT = 50 meV
spin-orbit splitting 2 meV: threshold 19.996 meV
defect band width 10 meV: threshold 19.84 meV
strain splitting 1 meV: Q/Q0 = 0.327 at kT = E_JT, 0.0083 at 50 meV
quadratic/linear coupling at Q0 = 0.05: threshold 20.30 meV, zero-T gain 22.22 meV
vibrational quantum (mass 12 u) = 37.3 meV, E_JT/quantum = 0.54
zero-point rms displacement = 0.0068 nm
occupation penalty U = -0.02 eV: threshold 15.0 meV
occupation penalty U = 0.10 eV: threshold 45.0 meV
occupation penalty U = 1.00 eV: threshold 270.0 meV
```
